How light is the light hole of GaAs, and why?

**Question.** How much of the small light-hole mass of GaAs can be explained by the coupling between the valence band and the lowest conduction band, and how does the mass scale with the gap? Take a Kane energy of 28.8 eV and a gap of 1.52 eV.

**Answer.** The mass follows from a competition between two terms. The free-electron kinetic energy bends every band upwards. The conduction band, lying above, pushes the light-hole band downwards, and this push is more than ten times stronger. Both terms must be kept.

**The two terms**

Let m0 be the free-electron mass, and write a crystal state as exp(ik·r)u(r), where u has the period of the lattice. The momentum operator p acting on this product gives exp(ik·r)(p + ħk)u, so the kinetic energy acting on u is

(p + ħk)²/(2m0) = p²/(2m0) + (ħ/m0) k·p + hk², with h = ħ²/(2m0) = 0.0381 eV nm².

The last term is a number and shifts all bands equally. The middle term couples different bands at the zone centre. I neglect the small k-dependent part of the spin-orbit interaction and any term linear in k. For a state n coupled to states m of different energy, second-order perturbation theory gives

E_n(k) = E_n + hk² + Σ_m (ħk/m0)² |p_nm|²/(E_n − E_m),

where p_nm is the matrix element of the momentum component along k. Since (ħk/m0)² = hk² · 2/m0, division by hk² gives the inverse mass in units of 1/m0:

1/m_n = 1 + (2/m0) Σ_m |p_nm|²/(E_n − E_m).

States above n contribute negative terms. As a test, take a one-dimensional crystal with potential 0.2 cos x + 0.2 cos 2x in atomic units. For its second band at k = 0 the sum gives −7.398, and so does the curvature found by finite differences.

**How strongly the light hole couples**

The lowest conduction state S is s-like. The valence states X, Y, Z are p-like. By symmetry p_z connects S to Z but not to X or Y. The Kane energy is defined as

E_P = 2|⟨S|p_z|Z⟩|²/m0,

so for k along z the squared coupling between S and Z is E_P hk².

Spin-orbit interaction decides how much Z the light hole contains. With L and S in units of ħ, write the interaction as (2Δ/3)(L·S − 1/2). Because L·S = [J(J+1) − L(L+1) − S(S+1)]/2 with L = 1 and S = 1/2, it equals 1/2 for J = 3/2 and −1 for J = 1/2. The J = 3/2 quartet therefore lies at energy 0, the top of the valence band, and the split-off pair lies at −Δ.

Now find the quartet states. The one with J_z = 3/2 is |1,1⟩↑, built from X and Y. Apply the lowering operator J₋ = L₋ + S₋ to both sides:

√3 |3/2,1/2⟩ = √2 |1,0⟩↑ + |1,1⟩↓.

The orbital |1,0⟩ is Z. Dividing by √3 shows that the J_z = 1/2 state has Z-weight 2/3; the J_z = −1/2 state has the same weight by time reversal. These two are the light holes for k along z. The J_z = ±3/2 states contain no Z and are the heavy holes.

Rotational symmetry about k keeps different J_z apart, so the degeneracy of the quartet causes no difficulty. Each light-hole state couples to one spin state of S, at an energy E_g above it:

E_lh = hk² − (2/3)E_P hk²/E_g.

A hole mass is counted positive when the band bends down, so E_lh = −hk²/m_lh and

1/m_lh = (2/3)(E_P/E_g) − 1.

The direction z was arbitrary: X, Y, Z rotate like a vector and S does not change, so the model gives the same mass for every direction of k.

**The size**

With E_P/E_g = 28.8/1.52 = 18.95, the coupling term is 12.63. Hence

1/m_lh = 12.63 − 1 = 11.63, m_lh = 0.086 m0 = 7.8 × 10⁻³² kg.

Dropping the free-electron term would give 1/12.63 = 0.079. The figure 0.086 thus comes from the lowest conduction band together with the free-electron term, with all other bands left out.

For a sense of the energies, take k = 0.2 nm⁻¹:

free-electron term: 0.0381 × 0.04 eV = 1.52 meV
coupling term: −12.63 × 1.524 meV = −19.25 meV
sum: −17.73 meV

Diagonalizing the full Hamiltonian of S, X, Y, Z with spin gives −16.95 meV, which is 4.4% smaller in magnitude than the parabolic value.

**How it scales**

Define r = 3E_g/(2E_P), here 0.079. Then

m_lh = r/(1 − r).

For r much less than 1 the mass is proportional to the gap and inversely proportional to the Kane energy. The free-electron term strengthens this dependence slightly. Differentiating ln m_lh = ln r − ln(1 − r) gives

dm_lh/m_lh = (dr/r)/(1 − r),

so a small relative change in r is multiplied by 1.09. A 10% reduction of E_P, no longer quite small, raises the mass by 12%, to 0.096. As r approaches 1 the two terms cancel and the mass diverges; for larger r the band would bend upwards.

**Where the parabola fails**

At finite k the split-off state also matters, since its J_z = 1/2 member has Z-weight 1/3. Let E' = E − hk². Denote the amplitudes on S, the light hole and the split-off state by a, b and d, and choose phases so that the couplings are real. With c² = E_P hk², the three eigenvalue equations are

(E' − E_g)a = c√(2/3) b + c√(1/3) d,
E'b = c√(2/3) a,
(E' + Δ)d = c√(1/3) a.

Inserting b and d into the first equation gives

E' − E_g = E_P hk² [2/(3E') + 1/(3(E' + Δ))],

and multiplying by E'(E' + Δ) gives

E'(E' − E_g)(E' + Δ) = E_P hk²(E' + 2Δ/3).

For the light hole put E' = −ε and solve for hk²:

hk² = rε(1 + ε/E_g)(1 − ε/Δ)/(1 − 3ε/(2Δ)) ≈ rε(1 + βε), β = 1/E_g + 1/(2Δ).

The hole energy is |E| = ε − hk² ≈ ε(1 − r − rβε). The ratio hk²/|E|, which is the mass read off from energy and wave number, is then, to first order in ε,

hk²/|E| ≈ m_lh[1 + βε/(1 − r)] ≈ m_lh[1 + β|E|/(1 − r)²],

where the last step uses ε ≈ |E|/(1 − r). With a rough Δ of 0.34 eV the growth rate is 2.5 per eV. In β the split-off term, 1.47 per eV, outweighs the gap term, 0.66 per eV. At the thermal energy of 300 K, 25.9 meV, the full diagonalization gives a ratio of 0.092, which is 7% above the band-edge mass. These figures belong to the model with S, X, Y, Z only. With the higher p-like set introduced below, placed at a rough 4.5 eV, the growth rate drops to 1.6 per eV along [100] and about 2 per eV along [111], and the rise at 25.9 meV to 4% and 6%.

The condition for the parabola is therefore |E| ≪ Δ as well as |E| ≪ E_g. The opposite limit, Δ = 0, reduces the equation to E'(E' − E_g) = E_P hk². Its valence solution at small k is E' = −E_P hk²/E_g, so that

1/m = E_P/E_g − 1 = 17.95, m = 0.056.

At fixed E_P and E_g the band-edge light-hole mass is thus about 54% larger than the mass of the pure Z band without spin-orbit interaction, because the interaction dilutes the Z orbital. The light-hole branch itself does not pass over into this 0.056 band. The expression for hk² above diverges at ε = 2Δ/3, so on that branch E' stays above −2Δ/3; as Δ shrinks at fixed k, the split-off branch becomes the 0.056 band and the light-hole branch flattens towards the bare +hk². With Δ = 0.34 eV the light-hole branch of this model reaches a minimum of about −144 meV near k = 1.05 nm⁻¹ and then bends up. At order k² the size of Δ drops out as long as Δ is not zero.

**What the other bands do**

The heavy hole exposes the main omission. With no Z-weight it keeps the bare energy +hk² and bends the wrong way. Higher conduction states must bend it down, and they also act on the light hole.

Consider one p-like set X', Y', Z' above the gap. By cubic symmetry X couples to Y' through k_z and to Z' through k_y, and so on cyclically. Let Q be the squared coupling divided by hk² and by the energy of the set. For k along z, which is equivalent to [100], X and Y are each lowered by Q hk² and Z is not. The heavy hole, made entirely of X and Y, gets 1/m_hh = Q − 1. The light hole, with X and Y weight 1/3, gains Q/3 in inverse mass. A rough heavy mass of 0.35 requires Q = 1 + 1/0.35 = 3.86, so

1/m_lh [100] = 11.63 + 1.29 = 12.92, m_lh = 0.077.

For k along [111] the lowering is a matrix in X, Y, Z with diagonal elements (2/3)Q hk² and off-diagonal elements (1/3)Q hk². Its eigenvalues are (4/3)Q hk² for the p orbital along k and (1/3)Q hk² for the two across it. The light hole has weights 2/3 and 1/3 on these, and 8/9 + 1/9 = 1, so its inverse mass gains the full Q. The mass falls to 0.065.

At fixed E_P this set alone lowers the estimate by 10% along [100] and 25% along [111]. Reducing E_P to 25.9 eV restores 0.086 along [100] but leaves 0.070 along [111]. Further bands are still missing: along [111] the same set gives the heavy hole an inverse mass of only Q/3 − 1 = 0.29, a mass of 3.5, which is far too large. The figures therefore show how sensitive the estimate is to omitted bands and are not improved predictions.

**Beside real GaAs**

The light-hole mass of GaAs is roughly 0.08 to 0.09, so the estimate has the right size. Its second digit depends on the chosen E_P and should not be read as a success of the two-band picture. The same model gives the electron mass: setting E' ≈ E_g on the right of the bracketed equation yields 1/m_e = 1 + (E_P/3)[2/E_g + 1/(E_g + Δ)], or m_e = 0.053, about 20% below the rough real value of 0.067. At room temperature the gap is nearer 1.42 eV, which would lower the light-hole mass by 7% to 0.080 if the whole gap change entered the formula and E_P stayed fixed, which this model does not establish.

A strained transistor channel breaks the assumption of an unstrained cubic crystal. Suppose strain along z separates the J_z = ±3/2 and ±1/2 pairs by much more than the in-plane kinetic energy, but by much less than Δ. For motion along x the X-weight now counts: 1/2 for the first pair and 1/6 for the second. With E_P and E_g held fixed, the lowest conduction band and the free-electron term give the inverse masses 18.95/2 − 1 = 8.47 and 18.95/6 − 1 = 2.16. The second is so small that the higher p-like set cannot be left out. For k along x that set lowers Y and Z by Q hk² each, and the combined weight of Y and Z is 1/2 in the first pair and 5/6 in the second. The inverse masses become 8.47 + 1.93 = 10.40 and 2.16 + 3.21 = 5.37, so the masses are roughly 0.10 and 0.19, against 0.077 for the unstrained light hole along [100] with the same set. These are limiting values: with Δ = 0.34 eV, a splitting near 60 meV already mixes enough of the split-off state into the second pair to change its mass by roughly 15%, up or down according to the sign of the strain. They are also band-edge values, and at room temperature the condition on the kinetic energy is only barely met: with a 60 meV splitting and a hole energy of 25.9 meV, hk²/|E| along x in the upper pair is 0.11 (0.094 at the edge) when ±3/2 is on top and 0.27 (0.21 at the edge) when ±1/2 is on top. At the band edge the pair that is heavy along z becomes the lighter one in the plane, and neither has the bulk light-hole mass. The bulk value should therefore not be carried over to in-plane transport in such a channel.

The numerical output below lists the main computed values.

Computed values

```
Kane energy E_P (input): 28.8 eV
gap E_g (input): 1.52 eV
spin-orbit splitting (rough input): 0.34 eV
h = hbar^2/(2 m0): 0.03810 eV nm^2
ratio E_P/E_g: 18.947
Z-weight of light hole, computed: 0.6667
coupling term (2/3)E_P/E_g: 12.632
inverse light-hole mass: 11.632 /m0
LIGHT-HOLE MASS: 0.0860 m0
light-hole mass in kg: 7.832e-32 kg
same by diagonalization: 0.0860 m0
free-electron term dropped: 0.0792 m0
light mass if splitting were zero: 0.0557 m0
heavy-hole inverse mass, this model: -1.000 /m0
electron mass, this model: 0.0532 m0
1D crystal, inverse mass by differences: -7.3981
1D crystal, inverse mass by sum: -7.3982
example wave number: 0.20 1/nm
example free-electron energy: 1.524 meV
example coupling shift: -19.250 meV
example parabolic energy: -17.726 meV
example full diagonalization: -16.949 meV
thermal energy at 300 K: 25.85 meV
wave number at that hole energy: 0.2502 1/nm
initial relative mass growth: 2.510 per eV
mass at thermal energy: 0.0923 m0
  change: +7.3 %
gap at 300 K (rough input): 1.42 eV
mass with that gap: 0.0799 m0
  change: -7.1 %
mass with E_P lower by 10 %: 0.0964 m0
  change: +12.2 %
heavy mass [100] (rough input): 0.35 m0
remote-band strength Q: 3.857
light mass with remote p states [100]: 0.0774 m0
  change: -10.0 %
light mass with remote p states [111]: 0.0646 m0
  change: -24.9 %
E_P restoring the estimate along [100]: 25.87 eV
light mass [111] with that E_P: 0.0704 m0
```
